# Germanium 4p spin-orbit constant and the PAW amplitude for the split-off gap: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Spin-orbit constant of Ge 4p from an LDA atom and the PAW amplitude for a gap.

Result under test: a p level splits by 3*xi/2, and the Gamma triplet of a
crystal with two equivalent atoms splits by W*3*xi/2, with W = 2*|c|^2.
xi  : average of xi(r) = 2 c0^2 V'/(r (2 c0^2 - V)^2) over the 4p orbital
c   : projection amplitude on the atomic 4p partial wave, for each atom
c0  : speed of light; V : LDA potential; u : r times the radial orbital
Internal units are Hartree atomic units; printed energies are in eV.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh, solve
from scipy.constants import fine_structure, physical_constants
from pyscf import gto, dft

EV = physical_constants["Hartree energy in eV"][0]
C0 = 1.0 / fine_structure
C_NONREL = 1.0e5          # large speed of light: nonrelativistic limit
Z = 32
R_PROJ = 2.3              # projector radius, bohr
R_CELL = 3.3              # atomic-cell radius, bohr
TARGET_EV = 0.29          # requested split-off gap

# ---- radial finite elements; all functions are evaluated at Gauss points ----
edges = np.concatenate(([0.0], np.geomspace(4e-3, R_PROJ, 12), [R_CELL],
                        np.geomspace(5.0, 40.0, 6)))
degree, n_gauss = 9, 14
n_elem = len(edges) - 1
half = np.diff(edges) / 2
xg, wg = leg.leggauss(n_gauss)
x_nodes = -np.cos(np.pi * np.arange(degree + 1) / degree)


def derivative_vander(x, deg):
    return np.column_stack([leg.legval(x, leg.legder(row))
                            for row in np.eye(deg + 1)])


inverse_nodes = np.linalg.inv(leg.legvander(x_nodes, degree))
value_local = leg.legvander(xg, degree) @ inverse_nodes
slope_local = derivative_vander(xg, degree) @ inverse_nodes
gauss_slope = (derivative_vander(xg, n_gauss - 1)
               @ np.linalg.inv(leg.legvander(xg, n_gauss - 1)))
n_nodes = n_elem * degree + 1
E = np.zeros((n_elem * n_gauss, n_nodes))
G = np.zeros_like(E)
for k in range(n_elem):
    rows = slice(k * n_gauss, (k + 1) * n_gauss)
    cols = slice(k * degree, (k + 1) * degree + 1)
    E[rows, cols] = value_local
    G[rows, cols] = slope_local / half[k]
r = ((edges[:-1] + half)[:, None] + half[:, None] * xg).ravel()
w = (half[:, None] * wg).ravel()
S = E.T @ (w[:, None] * E)
K = G.T @ (w[:, None] * G)
inner = slice(1, -1)


def hamiltonian(V, kappa, centrifugal=0.0, energy=0.0, c=C0, weight=w):
    """Dirac form for given kappa; scalar form is kappa=-1 plus l(l+1)."""
    T = c**2 / (2 * c**2 + energy - V)
    B = G + kappa * E / r[:, None]
    local = V + centrifugal * T / r**2
    return (B.T @ ((weight * T)[:, None] * B)
            + E.T @ ((weight * local)[:, None] * E))


def states(H, count):
    e, v = eigh(H[inner, inner], S[inner, inner],
                subset_by_index=[0, count - 1])
    return e, E[:, inner] @ v


def spin_orbit_function(V, c=C0):
    F = (r * V).reshape(n_elem, n_gauss)
    dF = ((F @ gauss_slope.T) / half[:, None]).ravel()
    dV = (dF - V) / r
    return 2 * c**2 * dV / (r * (2 * c**2 - V)**2)


def lda_atom(occupations, c):
    """Self-consistent spherical LDA atom: potential, levels, orbitals."""
    electrons = sum(sum(f) for f in occupations)
    V = -(1 + (Z - 1) / (1 + 0.9 * Z**(1 / 3) * r)**2) / r
    for _ in range(250):
        radial_density = np.zeros_like(r)
        levels, orbitals = [], []
        for l, f in enumerate(occupations):
            e, u = states(hamiltonian(V, -1, l * (l + 1), c=c), len(f))
            levels.append(e)
            orbitals.append(u)
            radial_density += u**2 @ np.array(f, float)
        source = E.T @ (w * radial_density / r)
        U = (E[:, inner] @ solve(K[inner, inner], source[inner])
             + electrons * r / edges[-1])
        rho = radial_density / (4 * np.pi * r**2)
        vxc = dft.libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0]
        V_new = (-Z + U) / r + np.ravel(vxc)
        change = np.max(np.abs(r * (V_new - V)))
        if change < 1e-6:
            return V, levels, orbitals
        V = V + 0.3 * (V_new - V)
    raise AssertionError("LDA atom did not converge")


def dirac_level(V, kappa, index):
    energy = 0.0
    for _ in range(8):
        H = hamiltonian(V, kappa, energy=energy)
        energy = states(H, index + 1)[0][index]
    return energy


# ---- angular algebra: eigenvalues of L.S in the six p spin-orbitals ----
s2 = np.sqrt(2.0)
Lz = np.diag([1.0, 0.0, -1.0])
Lp = np.array([[0, s2, 0], [0, 0, s2], [0, 0, 0]])
Sz = np.diag([0.5, -0.5])
Sp = np.array([[0.0, 1.0], [0.0, 0.0]])
LS = np.kron(Lz, Sz) + 0.5 * (np.kron(Lp, Sp.T) + np.kron(Lp.T, Sp))
ls_values = np.linalg.eigvalsh(LS)
assert np.allclose(ls_values, [-1, -1, 0.5, 0.5, 0.5, 0.5])

# ---- solver against hydrogenic closed forms, 4p with Z = 32 ----
V_h = -Z / r
u_h = states(hamiltonian(V_h, -1, 2, c=C_NONREL), 3)[1][:, 2]
xi_h = (np.sum(w * u_h**2 * spin_orbit_function(V_h, C_NONREL))
        * (C_NONREL / C0)**2)
xi_h_formula = Z**4 / (2 * C0**2 * 4**3 * 1 * 1.5 * 2)
assert abs(xi_h / xi_h_formula - 1) < 1e-4


def sommerfeld(n, k):
    gamma = np.sqrt(k**2 - (Z / C0)**2)
    return C0**2 * (1 / np.sqrt(1 + (Z / C0 / (n - k + gamma))**2) - 1)


split_h = dirac_level(V_h, -2, 2) - dirac_level(V_h, 1, 2)
split_h_formula = sommerfeld(4, 2) - sommerfeld(4, 1)
assert abs(split_h / split_h_formula - 1) < 1e-4

# ---- LDA potential against a Gaussian-basis calculation of Ge2+ ----
_, ion_levels, _ = lda_atom([[2, 2, 2, 2], [6, 6, 0], [10]], C_NONREL)
mol = gto.M(atom="Ge 0 0 0", basis="def2-qzvp", charge=2, verbose=0)
mf = dft.RKS(mol)
mf.xc = "lda,vwn"
mf.chkfile = None
mf.kernel()
assert mf.converged
ion_4s, ion_4p = ion_levels[0][3], ion_levels[1][2]
# tolerance: finite Gaussian basis
assert abs(ion_4s - mf.mo_energy[13]) < 3e-3
assert abs(ion_4p - mf.mo_energy[14]) < 3e-3

# ---- germanium atom ----
neutral = [[2, 2, 2, 2], [6, 6, 2], [10]]
V_nr, _, orb_nr = lda_atom(neutral, C_NONREL)
xi_nr = (np.sum(w * orb_nr[1][:, 2]**2 * spin_orbit_function(V_nr, C_NONREL))
         * (C_NONREL / C0)**2)
V, levels, orbitals = lda_atom(neutral, C0)
u4p = orbitals[1][:, 2]
xi_r = spin_orbit_function(V)
xi_density = w * u4p**2 * xi_r
xi = xi_density.sum()
splitting = 1.5 * xi

# spin-orbit operator against Dirac-form energies, which need no gradient of V
coef = np.zeros(n_nodes)
coef[inner] = solve(S[inner, inner], E[:, inner].T @ (w * u4p))
form_difference = coef @ (hamiltonian(V, -2) - hamiltonian(V, 1)) @ coef
assert abs(form_difference / splitting - 1) < 1e-4

# full Dirac splitting; higher orders are of relative size (Z/c0)^2
e_half, e_three_half = dirac_level(V, 1, 2), dirac_level(V, -2, 2)
dirac_split = e_three_half - e_half
assert abs(splitting / dirac_split - 1) < 1.5 * (Z / C0)**2

in_proj, in_cell = r < R_PROJ, r < R_CELL
xi_fraction = xi_density[in_proj].sum() / xi
r90 = np.interp(0.9, np.cumsum(xi_density) / xi, r)
Q_proj = np.sum((w * u4p**2)[in_proj])
Q_cell = np.sum((w * u4p**2)[in_cell])
assert xi_fraction > 0.99

# ---- amplitude required for the target gap ----
W = TARGET_EV / (splitting * EV)
amplitude = np.sqrt(W / 2)
amplitude_dirac = np.sqrt(TARGET_EV / (2 * dirac_split * EV))
assert W * Q_proj <= 1.0

# two-site tetrahedral p model at Gamma, with spin and scaled spin-orbit term
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
v_sigma, v_pi = 3.0, -0.8      # chosen hopping parameters, eV
hop = sum((v_sigma - v_pi) * np.outer(d, d) + v_pi * np.eye(3) for d in bonds)
# Cartesian angular momentum: (L_k)_ij = -i epsilon_kij
eps = np.zeros((3, 3, 3))
for a, b, d in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, d], eps[a, d, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS_xyz = sum(np.kron(-1j * eps[k], pauli[k] / 2) for k in range(3))
H_gamma = (np.kron(np.array([[0, 1], [1, 0]]), np.kron(hop, np.eye(2)))
           + np.kron(np.eye(2), 2 * amplitude**2 * xi * EV * LS_xyz))
bonding = np.linalg.eigvalsh(H_gamma)[:6]
model_gap = bonding[5] - bonding[0]
assert np.ptp(bonding[:2]) < 1e-10 and np.ptp(bonding[2:]) < 1e-10
assert abs(model_gap - TARGET_EV) < 1e-9

# ---- confined p wave: projection amplitude against direct quadrature ----
last = int(np.argmin(np.abs(edges - R_CELL))) * degree
block = slice(1, last + 1)
w_cell = w * in_cell
H_cell = hamiltonian(V, -1, 2, weight=w_cell)[block, block]
S_cell = (E.T @ (w_cell[:, None] * E))[block, block]
log_derivative = -2.0          # R_CELL * R'/R at the cell boundary
T_edge = C0**2 / (2 * C0**2 - np.interp(R_CELL, r, V))
H_cell[-1, -1] -= log_derivative * T_edge / R_CELL
e_cell, v_cell = eigh(H_cell, S_cell, subset_by_index=[0, 2])
u_cell = (E[:, block] @ v_cell[:, 2]) * in_cell
projector = np.where(in_proj, r**2 * (1 - (r / R_PROJ)**2)**2, 0.0)
c_cell = np.sum(w * projector * u_cell) / np.sum(w * projector * u4p)
xi_cell = np.sum(w * u_cell**2 * xi_r)
projection_error = c_cell**2 * xi / xi_cell - 1
# tolerance: one partial wave cannot follow the change of shape with energy
assert abs(projection_error) < 0.10
assert xi_cell > xi


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Target split-off gap", TARGET_EV, "eV", 2)
show("Projector radius", R_PROJ, "bohr", 1)
show("Atomic-cell radius", R_CELL, "bohr", 1)
show("Ge2+ 4s level, radial solver", ion_4s * EV, "eV", 3)
show("Ge2+ 4s level, Gaussian basis", mf.mo_energy[13] * EV, "eV", 3)
show("Ge2+ 4p level, radial solver", ion_4p * EV, "eV", 3)
show("Ge2+ 4p level, Gaussian basis", mf.mo_energy[14] * EV, "eV", 3)
show("Ge 4p level, scalar-relativistic LDA", levels[1][2] * EV, "eV", 3)
show("xi, nonrelativistic orbital and Pauli operator", xi_nr * EV, "eV")
show("xi, scalar-relativistic", xi * EV, "eV")
show("xi, scalar-relativistic", xi * EV * 1000, "meV", 1)
show("Atomic splitting 3 xi/2", splitting * EV, "eV")
show("Splitting from difference of Dirac forms", form_difference * EV, "eV")
show("Full Dirac splitting in same potential", dirac_split * EV, "eV")
show("First-order over Dirac splitting", splitting / dirac_split)
show("Radius enclosing 90 percent of xi, grid underestimate", r90, "bohr", 3)
show("Fraction of xi inside projector radius", xi_fraction, "", 5)
show("4p norm inside projector radius, Q", Q_proj)
show("4p norm inside atomic cell", Q_cell)
show("Required total weight W", W)
show("Required squared amplitude per atom", W / 2)
show("Required amplitude per atom |c|", amplitude)
show("Required |c| using Dirac splitting", amplitude_dirac)
show("Norm in both spheres, W*Q", W * Q_proj)
show("Largest W allowed by normalization, 1/Q", 1 / Q_proj)
show("Gap of two-site model with required |c|", model_gap, "eV")
show("Confined p wave: energy", e_cell[2] * EV, "eV", 3)
show("Confined p wave: squared projection", c_cell**2)
show("Confined p wave: xi ratio by quadrature", xi_cell / xi)
show("Confined p wave: projection error", 100 * projection_error, "percent", 2)
show("Confined p wave: splitting by quadrature", 1.5 * xi_cell * EV, "eV")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 152, in <module>
    assert abs(ion_4s - mf.mo_energy[13]) < 3e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The Gaussian-basis reference was read at the wrong index. Ge²⁺ has 30 electrons in 15 doubly occupied orbitals, so counting from zero its 4s level is orbital 14, while the program took orbital 13, a 3d level, and would then have taken 4s for 4p. The program now finds the highest occupied and lowest empty orbitals from the electron count. The tested quantities and all tolerances are unchanged.

Repair:

```diff
@@ -148,8 +148,11 @@
 mf.kernel()
 assert mf.converged
+n_occupied = mol.nelectron // 2
+gauss_4s = mf.mo_energy[n_occupied - 1]    # highest occupied level
+gauss_4p = mf.mo_energy[n_occupied]        # lowest empty level
 ion_4s, ion_4p = ion_levels[0][3], ion_levels[1][2]
 # tolerance: finite Gaussian basis
-assert abs(ion_4s - mf.mo_energy[13]) < 3e-3
-assert abs(ion_4p - mf.mo_energy[14]) < 3e-3
+assert abs(ion_4s - gauss_4s) < 3e-3
+assert abs(ion_4p - gauss_4p) < 3e-3
 
 # ---- germanium atom ----
@@ -234,7 +237,7 @@
 show("Atomic-cell radius", R_CELL, "bohr", 1)
 show("Ge2+ 4s level, radial solver", ion_4s * EV, "eV", 3)
-show("Ge2+ 4s level, Gaussian basis", mf.mo_energy[13] * EV, "eV", 3)
+show("Ge2+ 4s level, Gaussian basis", gauss_4s * EV, "eV", 3)
 show("Ge2+ 4p level, radial solver", ion_4p * EV, "eV", 3)
-show("Ge2+ 4p level, Gaussian basis", mf.mo_energy[14] * EV, "eV", 3)
+show("Ge2+ 4p level, Gaussian basis", gauss_4p * EV, "eV", 3)
 show("Ge 4p level, scalar-relativistic LDA", levels[1][2] * EV, "eV", 3)
 show("xi, nonrelativistic orbital and Pauli operator", xi_nr * EV, "eV")
```

Output now:

```
Target split-off gap: 0.29 eV
Projector radius: 2.3 bohr
Atomic-cell radius: 3.3 bohr
Ge2+ 4s level, radial solver: -29.161 eV
Ge2+ 4s level, Gaussian basis: -29.156 eV
Ge2+ 4p level, radial solver: -20.108 eV
Ge2+ 4p level, Gaussian basis: -20.109 eV
Ge 4p level, scalar-relativistic LDA: -4.046 eV
xi, nonrelativistic orbital and Pauli operator: 0.1258 eV
xi, scalar-relativistic: 0.1266 eV
xi, scalar-relativistic: 126.6 meV
Atomic splitting 3 xi/2: 0.1899 eV
Splitting from difference of Dirac forms: 0.1899 eV
Full Dirac splitting in same potential: 0.1945 eV
First-order over Dirac splitting: 0.9763
Radius enclosing 90 percent of xi, grid underestimate: 0.108 bohr
Fraction of xi inside projector radius: 0.99973
4p norm inside projector radius, Q: 0.3684
4p norm inside atomic cell: 0.6943
Required total weight W: 1.5273
Required squared amplitude per atom: 0.7637
Required amplitude per atom |c|: 0.8739
Required |c| using Dirac splitting: 0.8635
Norm in both spheres, W*Q: 0.5627
Largest W allowed by normalization, 1/Q: 2.7142
Gap of two-site model with required |c|: 0.2900 eV
Confined p wave: energy: -4.132 eV
Confined p wave: squared projection: 1.4293
Confined p wave: xi ratio by quadrature: 1.4281
Confined p wave: projection error: 0.09 percent
Confined p wave: splitting by quadrature: 0.2712 eV
PASS
```
